Zero-bias resistance of a thermionic contact on n-GaN

**Problem**

A metal makes a contact to n-type GaN. Electrons cross between the two by thermionic emission over a barrier whose top lies φ = 0.5 eV above the Fermi level at zero bias. The effective mass is m = 0.2 m₀, with m₀ the free-electron mass, and the temperature is T = 300 K.

(a) Find the current density J as a function of the voltage V across the contact.

(b) The specific contact resistance is ρ = 1/(dJ/dV), taken at V = 0. Derive it, and show that it is about 3 Ω cm² here.

(c) Over what range of voltage does this resistance describe the contact?

(d) How far do the effects left out of the model move the number?

Conventions: q > 0 is the elementary charge, k is Boltzmann's constant and h is Planck's constant, with ħ = h/2π. A positive (forward) V makes the metal positive, which raises the Fermi level of the semiconductor by qV relative to that of the metal. J is positive when more electrons go from semiconductor to metal than return. Formulas hold in SI units; energies are quoted in eV.

**Hints**

1. Only the momentum normal to the contact helps an electron over the barrier. Count the electrons that arrive with enough of it, using 2/h³ states per unit volume of space and of momentum.

2. You need not calculate the flux from the metal. Ask what it must be at V = 0, and whether the bias changes the barrier seen from the metal.

3. Differentiate before setting V = 0. If the barrier height itself depends on V, look at the factor that multiplies its derivative.

4. For the numbers, work out φ/kT first. Its exponential makes the answer very sensitive to the barrier height.

**Solution**

*(a) The current.* Let ξ be the energy of the conduction-band edge in the bulk above the Fermi level there. Take the x axis toward the metal. An electron with momentum p has energy ξ + p²/2m above the semiconductor's Fermi level. The barrier top lies φ − qV above that level, because the bias has raised it by qV. Climbing the barrier uses up normal kinetic energy and leaves p_y and p_z unchanged, so an electron passes if

p_x²/2m > φ − ξ − qV.

We assume that every such electron crosses, that none tunnels below the top, and that the electrons keep their equilibrium distribution up to the barrier. We also keep qV well below φ − ξ, so that a barrier remains. The barrier top then lies many kT above the semiconductor's Fermi level, and the occupation of the relevant states is the Boltzmann factor. The current carried toward the metal is then

J_s = (2q/h³) ∫ (p_x/m) exp[−(ξ + p²/2m)/kT] dp_x dp_y dp_z.

The integral is a product of three. Each transverse one is a Gaussian integral,

∫ exp(−p_y²/2mkT) dp_y = √(2πmkT),

so the two together give 2πmkT. In the normal one, put E = p_x²/2m, so that dE = (p_x/m) dp_x:

∫ exp(−E/kT) dE from φ − ξ − qV to ∞ = kT exp[−(φ − ξ − qV)/kT].

Multiplying the pieces,

J_s = (2q/h³)(2πmkT)(kT) exp(−ξ/kT) exp[−(φ − ξ − qV)/kT].

The two exponentials containing ξ cancel. The bulk doping therefore drops out, as long as it does not change φ, and

J_s = A T² exp(−φ/kT) exp(qV/kT), with A = 4πqmk²/h³.

A is the Richardson constant for mass m. At V = 0 the system is in equilibrium and no net current flows, so the opposite flux must equal

J₀ = A T² exp(−φ/kT).

Seen from the metal's Fermi level, the barrier top stays at φ when a bias is applied, so the flux from the metal remains J₀. Subtracting it gives

J(V) = J₀ [exp(qV/kT) − 1].

*(b) The resistance.* J₀ does not depend on V, so

dJ/dV = (q/kT) J₀ exp(qV/kT).

At V = 0 the last exponential is 1. Inverting,

ρ = kT/(qJ₀) = [k/(qAT)] exp(φ/kT).

The net current vanishes at V = 0, but its slope does not: a small bias upsets the balance of two equal fluxes of size J₀. The resistance measures that hidden traffic.

The barrier may also shift with bias. Writing φ(V) in both fluxes and using the product rule,

dJ/dV = A T² exp(−φ/kT) { (q/kT) exp(qV/kT) − (1/kT)(dφ/dV)[exp(qV/kT) − 1] }.

The square bracket is zero at V = 0. The formula for ρ therefore needs φ at zero bias and not its slope.

Now the numbers. For m = 0.2 m₀ the Richardson constant is 24.035 A/(cm² K²). The thermal energy is kT = 0.025852 eV, so k/q = 0.025852 V / 300 K = 8.617×10⁻⁵ V/K. The prefactor is

k/(qAT) = 8.617×10⁻⁵ / (24.035 × 300) = 1.195×10⁻⁸ Ω cm².

The exponent is φ/kT = 0.5/0.025852 = 19.341, and its exponential is 2.510×10⁸. Hence

ρ = 1.195×10⁻⁸ × 2.510×10⁸ = 3.0 Ω cm².

As a test, the flux was also integrated numerically over all three momentum components, with Fermi rather than Boltzmann occupation. The slope of the resulting current between −0.1 and +0.1 mV gives 2.999 Ω cm², the same as the formula to the digits shown. Letting the barrier rise by 0.05 eV per volt in that calculation left the slope unchanged within one part in 10⁴.

The agreement concerns the mathematics of the model. The physical accuracy is set mainly by φ: an error of 0.1 eV changes ρ by a factor of 48, and an error of 0.01 eV changes it by exp(0.01/0.025852) = 1.47. "About 3" therefore takes 0.5 eV as exact. If the barrier is known only to one figure, it may be off by 0.05 eV, which changes ρ by a factor of about 7, and only the order of magnitude is then meaningful.

*(c) The range of voltage.* Let v = qV/kT. The ratio of the true current to the straight-line value V/ρ is

J/(V/ρ) = (eᵛ − 1)/v = 1 + v/2 + …

A deviation of 5% is reached near v = 0.1, which is 2.6 mV. At +10 mV the ratio is 1.22, and at −10 mV it is 0.83.

Under larger reverse bias J tends to −J₀, where

J₀ = (kT/q)/ρ = 0.025852 V / 2.999 Ω cm² = 8.6 mA/cm².

In this model the contact cannot pass more than that in reverse. In a real contact the reverse current keeps growing slowly: at the doping of part (d), image-force lowering alone raises it to about 1.4 J₀ at −1 V and 2.4 J₀ at −5 V. A device carrying 100 A/cm² would ask for about 12,000 times as much. Since current that enters a device through one contact leaves through another, one of two such contacts on n-type material is reverse biased. It would block the current, so multiplying 3 Ω cm² by 100 A/cm² to get a voltage drop has no meaning.

*(d) What the model leaves out.* Take light doping, N = 10¹⁶ cm⁻³, a static relative permittivity of 9.5 and a mobility μ = 800 cm²/Vs, all rough typical values for n-GaN. The bulk band edge then lies ξ = 0.140 eV above the Fermi level, and the bands bend by B = φ − ξ = 0.360 eV.

In the depletion layer the donor charge is uniform, so the band edge is a parabola, B(1 − x/W)² above its bulk value, where x is now the distance from the metal. Poisson's equation sets its curvature, 2B/W² = q²N/ε, with ε the permittivity. This gives

W = √(2εB/(q²N)) = 194 nm.

The field at the metal is the slope there divided by q:

F = 2B/(qW) = 2 × 0.360 V / 194.4 nm = 0.0037 V/nm = 0.037 MV/cm.

This takes the edge of the depletion layer as abrupt. Keeping the electrons in Poisson's equation replaces B by about B − kT in the field and gives 0.036 MV/cm. Breakdown in GaN needs roughly 3 MV/cm, so it plays no part.

Degeneracy is negligible. The occupation at the barrier top is about 1/(2.5×10⁸), and the relative correction to the slope is 2×10⁻⁹.

The mass matters modestly. With unequal masses the transverse integrals give 2πkT√(m_y m_z), while m_x cancels in the normal integral. A therefore contains the masses in the plane of the contact. If these were 0.22 m₀ instead of 0.20 m₀, ρ would fall to 2.7 Ω cm².

Scattering in the depletion layer adds resistance. If the electrons there obey the drift-diffusion law, a layer dx with electron density n(x) contributes dx/(qμn). The density is lowest at the metal, n₀ = 8.94×10⁹ cm⁻³, and grows by a factor e over a distance of about kT/(qF). The sum is therefore roughly

ρ_d ≈ kT/(q²μn₀F) = 0.61 Ω cm²,

while the integral over the whole parabola gives 0.63 Ω cm², or 21% of ρ. Both figures leave out the rounding of the barrier top by the image force. With the top held at 0.5 eV, rounding raises this resistance to roughly 0.8 Ω cm² if only the layer outside the barrier maximum is counted, and to 1.0 Ω cm² if the whole layer is. All these figures only indicate its scale, for a further reason. Since J₀ = qn₀u with u = √(kT/2πm), the ratio ρ/ρ_d is μF/u. Estimate the mean free path as ℓ = √(kT/m) μm/q. Then

ℓ/(kT/qF) = μF√(m/kT) = (ρ/ρ_d)/√(2π) = (2.999/0.609)/2.507 ≈ 2.

Before it scatters, an electron travels about twice the distance over which the unrounded barrier falls by kT. The drift-diffusion law is thus being used outside its range, and thermionic emission is the better starting point.

The bulk itself adds little: a layer 1 µm thick has 7.8×10⁻⁵ Ω cm².

Three further effects, the image force, tunnelling and quantum reflection, depend on the shape of the barrier near the metal. They are discussed in the first variation.

*Comparison with real contacts.* A barrier of 0.5 eV lies toward the low end for common metals on n-GaN, where values of roughly 0.5 to 1 eV occur. Working ohmic contacts reach about 10⁻⁵ Ω cm² or less, again as a rough figure. They are some five orders of magnitude below the present result. The usual route to such values breaks the assumption of light doping: the semiconductor under the metal is made heavily n-type, the barrier becomes thin, and electrons tunnel through it. A lower barrier can also contribute.

**Variation 1: the barrier is quoted before image-force lowering**

*Suppose 0.5 eV is the height that the barrier would have without the image force. Find ρ.*

An electron at distance x from the metal is attracted by an image charge at distance 2x, with force q²/(16πεx²). The corresponding energy is −q²/(16πεx). Near the metal the band edge falls as −qFx, so the energy relative to the unlowered top is

U(x) = −qFx − q²/(16πεx).

Setting dU/dx = 0 gives q²/(16πεx²) = qF, so the maximum is at

x_m = √(q/(16πεF)) = 3.2 nm.

There the two terms of U are equal, and the top is lowered by

Δφ = 2qFx_m = √(q³F/(4πε)) = 2 × 0.0037 × 3.2 eV = 0.024 eV.

The resistance becomes

ρ = 2.999 × exp(−0.0237/0.025852) = 1.2 Ω cm².

A lowering of one twentieth of the barrier thus removes 60% of the resistance. If the lattice is too slow to respond to the passing electron, a smaller permittivity belongs in the image term. With the rough high-frequency value 5.3, and F held fixed, Δφ is 0.032 eV and ρ is 0.88 Ω cm² (0.031 eV and 0.90 Ω cm² with the field 0.036 MV/cm of a non-abrupt depletion edge). The result of 3 Ω cm² therefore requires that 0.5 eV be the actual top, lowering included.

Tunnelling can be estimated from the shape of this rounded top. The second derivative of U at x_m is −2q²/(16πεx_m³) = −2qF/x_m. An inverted parabola −½mω²(x − x_m)² with the same curvature has ω = √(2qF/(m x_m)), which gives ħω = 0.030 eV. Its transmission at energy E above the top is the known result

1/[1 + exp(−2πE/ħω)].

Direct integration of the wave equation at E/ħω = −0.3, 0 and 0.4 agreed with this within 0.001. To average it with the Boltzmann factor, put s = exp(−E/kT), y = ħω/(2kT) and a = π/y. The conductance is multiplied by

∫ ds/(1 + sᵃ) from 0 to ∞ = (π/a)/sin(π/a) = y/sin y.

A sharp cut-off at the top would give 1. Here y = 0.57 and the factor is 1.06, so for a parabola tunnelling below the top slightly outweighs reflection above it.

This balance does not carry over to the real barrier, which is parabolic only near its top. On the metal side it drops away within x_m = 3.2 nm, while an electron with energy kT has a wavelength h/√(2mkT) of about 17 nm. So abrupt a drop reflects many electrons that have enough energy to pass. Model the metal as free electrons of mass m₀ whose band starts 5 to 10 eV below the Fermi level, and make ψ and ψ′/m continuous at the interface. Reflection then outweighs tunnelling and raises ρ by a factor of roughly two to three, and a smaller mass in the metal makes the factor larger. The number depends on this matching rule: with ψ′ itself continuous the factor is about 8 to 10 and falls for a smaller mass. The model shows that reflection can raise ρ severalfold; it does not fix the factor for a real metal. The factor 1.06 therefore shows only that tunnelling is weak at this doping; it is not a correction to apply to ρ.

The factor diverges at y = π. At fixed band bending F grows as N^(1/2), x_m falls as F^(−1/2), and ω therefore grows as F^(3/4), or N^(3/8). The divergence would come at a doping (π/0.5745)^(8/3) ≈ 90 times higher, near 10¹⁸ cm⁻³. With the top held at 0.5 eV instead, the bending grows with doping and the divergence comes near 7×10¹⁷ cm⁻³. The estimate fails before that point, and emission over the top is then no longer the main path: tunnelling carries more than half of the current already at 3×10¹⁷ cm⁻³.

**Variation 2: reaching 10⁻⁵ Ω cm² without tunnelling**

*Which barrier would give ρ = 10⁻⁵ Ω cm² at 300 K? Would heating the 0.5 eV contact do instead?*

Solving the formula for φ,

φ = kT ln[ρqAT/k] = 0.025852 × ln(10⁻⁵ / 1.195×10⁻⁸) = 0.025852 × 6.73 = 0.174 eV.

With N = 10¹⁶ cm⁻³ the bands would then bend by 0.174 − 0.140 = 0.034 eV, little more than kT. A depletion layer hardly exists in that case, so 0.174 eV indicates how low the barrier must be and is not a precise requirement.

For the effect of temperature, take the logarithm of ρ and differentiate with φ held fixed:

d(ln ρ)/dT = −1/T − φ/(kT²) = −(1 + φ/kT)/T = −20.34/300 K = −6.8% per kelvin.

The fall is steep: ρ is 1.8×10⁻² Ω cm² at 400 K and 7.9×10⁻⁴ Ω cm² at 500 K. Even at 500 K the contact is about 80 times too resistive. A contact of this kind would also change its resistance by a factor of nearly 170 between 300 and 400 K, which is a second reason to prefer a heavily doped tunnelling contact. The numerical output lists the values used in this variation.

Values computed for the example and the checks

```
barrier top 0.50 eV, mass 0.20 m0, T 300 K
donors 1.0e+16 cm^-3
mobility 800 cm2/Vs
relative permittivity: static 9.5, fast 5.3
thermal energy kT = 0.025852 eV
Richardson constant = 24.035 A/(cm2 K2)
prefactor k/(qAT) = 1.1951e-08 ohm cm2
exponent phi/kT = 19.341
exp(phi/kT) = 2.5097e+08
contact resistance, formula = 2.999 ohm cm2
contact resistance, quadrature = 2.999 ohm cm2
saturation current J0 = 8.619 mA/cm2
J/(V/rho) at +10 mV = 1.221
J/(V/rho) at -10 mV = 0.829
band density of states = 2.244e+18 cm^-3
bulk band edge above Fermi level = 0.1400 eV
band bending = 0.3600 eV
depletion width = 194.4 nm
surface field = 0.0370 MV/cm
image lowering, static = 0.0237 eV
image lowering, fast permittivity = 0.0317 eV
rho if 0.5 eV is before lowering = 1.200 ohm cm2
same, fast permittivity = 0.879 ohm cm2
distance of barrier top from metal = 3.20 nm
hbar*omega at barrier top = 0.0297 eV
y = hbar*omega/(2kT) = 0.5745
tunnelling factor on conductance = 1.0572
surface electron density = 8.943e+09 cm^-3
drift-diffusion resistance = 0.634 ohm cm2
its simple estimate = 0.609 ohm cm2
relative degeneracy correction = 2.0e-09
rho for in-plane mass 0.22 = 2.727 ohm cm2
rho at 400 K, same barrier = 1.787e-02 ohm cm2
rho at 500 K, same barrier = 7.859e-04 ohm cm2
resistance of 1 um bulk layer = 7.80e-05 ohm cm2
factor in rho per 0.1 eV of barrier = 47.9
barrier for 1e-5 ohm cm2 at 300 K = 0.1740 eV
```
